\section{Bose--Einstein gap, zero-point renormalisation and the intrinsic density}

\subsection{Model and result}

A crystal of fixed volume $V$ has $N$ independent lattice modes with coordinates $u_j$, common mass $M$ and common angular frequency $\Omega$. The Boltzmann constant is $k$, and the oscillator temperature is $\Theta=\hbar\Omega/k$. The gap between the valence-band maximum and the conduction-band minimum depends on the displacements as
\begin{equation}
E_g(\{u\})=E_B-\frac{\kappa}{N}\sum_{j=1}^{N}u_j^2 ,\qquad \kappa>0 .
\label{eq:coupling}
\end{equation}
Thus $E_B$ is the gap of the static lattice, with every $u_j=0$. Two combinations of the parameters recur:
\begin{equation}
a_B=\frac{\kappa\hbar}{2M\Omega},\qquad
r=\frac{\kappa}{M\Omega^2}=\frac{2a_B}{k\Theta}.
\label{eq:parameters}
\end{equation}
The first is an energy and the second a pure number. The abbreviation $x=\Theta/2T$ is used throughout.

The thermal gap and its zero-temperature value are
\begin{equation}
E_g(T)=E_B-a_B\coth\frac{\Theta}{2T},\qquad E_g(0)=E_B-a_B .
\label{eq:gap}
\end{equation}
The zero-point motion therefore lowers the gap by $a_B$. With the convention $\Delta S=-dE_g/dT$ at fixed volume, the high-temperature behaviour is
\begin{equation}
\Delta S\to\frac{2a_B}{\Theta},\qquad
E_g(T)\to E_B-\frac{2a_B}{\Theta}\,T .
\label{eq:highT}
\end{equation}
The straight line in \eqref{eq:highT} meets the axis $T=0$ at $E_B=E_g(0)+a_B$, so its intercept exceeds the true zero-temperature gap by the zero-point shift. The intrinsic carrier density takes the form
\begin{equation}
n_i\simeq\sqrt{N_cN_v}\;
\exp\!\left(\frac{a_B}{k\Theta}\right)
\exp\!\left(-\frac{E_B}{2kT}\right),
\label{eq:ni}
\end{equation}
where $N_c$ and $N_v$ are the effective densities of states of the two bands. Two derivations follow. The first averages the gap over the lattice motion. The second minimises the free energy of a crystal that contains electron--hole pairs.

\subsection{Route A: thermal average of the gap}

\paragraph{Mean square displacement.}
The levels of one mode are $\hbar\Omega(m+\tfrac12)$ with $m=0,1,2,\dots$, and their weights are proportional to $e^{-m\Theta/T}$. Summing the geometric series gives the mean occupation
\begin{equation}
\bar m=\frac{1}{e^{\Theta/T}-1},\qquad
2\bar m+1=\frac{e^{2x}+1}{e^{2x}-1}=\coth x .
\end{equation}
By the virial theorem for a harmonic oscillator, the mean potential energy is half of the mean energy:
\begin{equation}
\tfrac12M\Omega^2\langle u^2\rangle
=\tfrac12\hbar\Omega\left(\bar m+\tfrac12\right).
\end{equation}
Hence
\begin{equation}
\langle u^2\rangle=\frac{\hbar}{2M\Omega}\coth x .
\label{eq:msd}
\end{equation}

\paragraph{A sharp gap.}
The average of \eqref{eq:coupling} is $E_B-\kappa\langle u^2\rangle$, which with \eqref{eq:parameters} and \eqref{eq:msd} is \eqref{eq:gap}. The position of a harmonic oscillator in thermal equilibrium has a Gaussian distribution, for which the variance of $u^2$ is $2\langle u^2\rangle^2$. Since the modes are independent,
\begin{equation}
\operatorname{Var}E_g
=\left(\frac{\kappa}{N}\right)^2 N\,2\langle u^2\rangle^2
=\frac{2}{N}\,\bigl(\kappa\langle u^2\rangle\bigr)^2 .
\end{equation}
The standard deviation divided by the mean shift is $\sqrt{2/N}$. It vanishes as $N\to\infty$, and the carriers then see the single gap $E_g(T)$.

\paragraph{Limits of the gap.}
For $T\to0$, $x\to\infty$ and $\coth x\to1$, which gives $E_g(0)=E_B-a_B$. For high temperature the partial-fraction expansion
\begin{equation}
\coth x=\frac1x+\sum_{m=1}^{\infty}\frac{2x}{x^2+m^2\pi^2}
\label{eq:fractions}
\end{equation}
is convenient. Every term of the sum is positive and smaller than $2x/(m^2\pi^2)$. Because $\sum_{m\ge1} m^{-2}=\pi^2/6$,
\begin{equation}
0<\coth x-\frac1x<\frac{x}{3}.
\label{eq:bound}
\end{equation}
Multiplication by $a_B$ and insertion of $x=\Theta/2T$ yield
\begin{equation}
E_B-\frac{2a_BT}{\Theta}-\frac{a_B\Theta}{6T}
<E_g(T)<E_B-\frac{2a_BT}{\Theta}.
\label{eq:gapbound}
\end{equation}
The difference between the gap and the straight line tends to zero as $1/T$. The line is therefore the asymptote, its intercept is $E_B$, and the gap approaches it from below.

\paragraph{Slope.}
Since $dx/dT=-x/T$ and $1/T=2x/\Theta$,
\begin{equation}
\Delta S=a_B\frac{d}{dT}\coth x
=\frac{a_B}{T}\frac{x}{\sinh^2x}
=\frac{2a_B}{\Theta}\,\frac{x^2}{\sinh^2x}.
\label{eq:slope}
\end{equation}
The last factor tends to 1 as $x\to0$, which is the first limit in \eqref{eq:highT}. It tends to 0 as $x\to\infty$, so the gap starts with zero slope at $T=0$.

\paragraph{Carriers.}
Let $E_c$ and $E_v$ be the band edges, $E_g=E_c-E_v$, and let $\mu$ be the chemical potential. The bands are parabolic with density-of-states masses $m_c$ and $m_v$, where $m_c$ includes the number of equivalent minima. With $\mu$ many $kT$ from both edges, Boltzmann factors replace the Fermi function:
\begin{equation}
n=\int_{E_c}^{\infty}\frac{1}{2\pi^2}
\left(\frac{2m_c}{\hbar^2}\right)^{3/2}\!\sqrt{E-E_c}\;
e^{-(E-\mu)/kT}\,dE .
\end{equation}
The substitution $E=E_c+kT\,s$ leaves $\int_0^\infty\sqrt s\,e^{-s}ds=\sqrt\pi/2$, so that
\begin{equation}
n=N_c\,e^{-(E_c-\mu)/kT},\qquad
N_c=2\left(\frac{m_ckT}{2\pi\hbar^2}\right)^{3/2}.
\label{eq:Nc}
\end{equation}
The same integral for holes gives $p=N_v\,e^{-(\mu-E_v)/kT}$, with $m_v$ in place of $m_c$. The energies in both integrals are counted from the respective edge, so the two edges may lie at different wavevectors, as they do for an indirect gap. The product no longer contains $\mu$, and neutrality of the undoped crystal sets $n=p=n_i$:
\begin{equation}
n_i=\sqrt{N_cN_v}\,e^{-E_g(T)/2kT}.
\label{eq:massaction}
\end{equation}
On the asymptote the exponent is
\begin{equation}
-\frac{1}{2kT}\left(E_B-\frac{2a_BT}{\Theta}\right)
=-\frac{E_B}{2kT}+\frac{a_B}{k\Theta}.
\end{equation}
The part of the gap that is linear in $T$ becomes a temperature-independent factor, and \eqref{eq:ni} follows. If $n_i^\infty$ denotes the right-hand side of \eqref{eq:ni}, the bounds \eqref{eq:gapbound} become
\begin{equation}
1<\frac{n_i}{n_i^\infty}<\exp\!\left(\frac{a_B\Theta}{12kT^2}\right).
\label{eq:nibound}
\end{equation}
Equation \eqref{eq:ni} thus holds in a window: $T^2\gg a_B\Theta/12k$ from below, while from above the gap must still be wide enough to keep $\mu$ many $kT$ from both edges.

\subsection{Route B: free energy of a crystal with pairs}

\paragraph{Softened modes.}
Let $P$ electrons have been raised across the gap, leaving $P$ holes. Each pair costs the static energy $E_B$ and changes the potential energy of mode $j$ by $-(\kappa/N)u_j^2$. The mode remains harmonic, with the frequency
\begin{equation}
\Omega_P=\Omega\sqrt{1-\frac{2rP}{N}},\qquad
\frac{d\ln\Omega_P}{dP}\to-\frac rN
\quad\text{for } \frac{rP}{N}\to0 .
\label{eq:soft}
\end{equation}
With $y_P=\hbar\Omega_P/2kT$, the partition function of one mode is
\begin{equation}
Z_P=\sum_{m=0}^{\infty}e^{-2y_P(m+1/2)}=\frac{1}{2\sinh y_P}.
\end{equation}

\paragraph{Free energy.}
The carriers form two dilute classical gases. The one-electron partition function, with wavevector $\mathbf q$ counted from the band minimum and a factor of two for spin, is
\begin{equation}
\frac{V}{4\pi^3}\int e^{-\hbar^2q^2/2m_ckT}\,d^3q=N_cV ,
\end{equation}
and that of a hole is $N_vV$. The total free energy at fixed $T$ and $V$ is
\begin{equation}
F(P)=PE_B+NkT\ln(2\sinh y_P)
-kT\ln\frac{(N_cV)^P(N_vV)^P}{(P!)^2}.
\end{equation}
For $P\gg1$, Stirling's formula gives $d\ln P!/dP=\ln P$. The lattice term contributes, for $rP/N\to0$,
\begin{equation}
NkT\coth(y_P)\,y_P\,\frac{d\ln\Omega_P}{dP}
\to-rkT\,x\coth x=-a_B\coth x ,
\label{eq:latticeterm}
\end{equation}
where $rkTx=a_B$ follows from \eqref{eq:parameters}. The condition $dF/dP=0$ then reads
\begin{equation}
E_B-a_B\coth x+2kT\ln\frac{P}{V\sqrt{N_cN_v}}=0 .
\label{eq:equilibrium}
\end{equation}
In the same limit the second derivative of $F$ is $2kT/P>0$, so this is a minimum. Solving for $n_i=P/V$ reproduces \eqref{eq:massaction} with the gap \eqref{eq:gap}. In this route $E_g(T)$ is the free energy of forming one pair, apart from the translational terms contained in $N_c$ and $N_v$.

\paragraph{Energy and entropy of a pair.}
The energy of one mode is $(\hbar\Omega_P/2)\coth y_P$, and its entropy is $k[y_P\coth y_P-\ln(2\sinh y_P)]$. Differentiating each with respect to $P$, multiplying by $N$ and using \eqref{eq:soft} gives
\begin{equation}
\Delta U=E_B-a_B\left(\coth x-\frac{x}{\sinh^2x}\right),\qquad
\Delta S=rk\,\frac{x^2}{\sinh^2x}.
\label{eq:US}
\end{equation}
These satisfy $E_g=\Delta U-T\Delta S$. Since $rk=2a_B/\Theta$, the entropy agrees with the slope \eqref{eq:slope}: a pair softens the lattice, and the softer lattice has the larger entropy.

\paragraph{The two limits without the hyperbolic functions.}
At $T=0$ each mode has the energy $\hbar\Omega_P/2$. One pair changes the sum of these energies by $-r\hbar\Omega/2=-a_B$, which gives $E_g(0)=E_B-a_B$. At high temperature the partition function of a mode is the phase-space integral
\begin{equation}
Z_P^{\rm cl}=\frac{1}{2\pi\hbar}\int\!\!\int
e^{-(p^2/2M+M\Omega_P^2u^2/2)/kT}\,dp\,du
=\frac{kT}{\hbar\Omega_P}.
\end{equation}
The corresponding energy is $kT$ and does not contain $\Omega_P$. The softening therefore costs no energy, and $\Delta U\to E_B$. The entropy $k[1+\ln(kT/\hbar\Omega_P)]$ does contain the frequency, and one pair raises its sum over the modes by $rk=2a_B/\Theta$. The free energy of a pair is then $E_B-2a_BT/\Theta$. Inserted in the equilibrium condition, it gives
\begin{equation}
n_i\simeq\sqrt{N_cN_v}\;e^{r/2}\,e^{-E_B/2kT},\qquad
\frac r2=\frac{a_B}{k\Theta},
\end{equation}
which is \eqref{eq:ni}. The constant factor is the exponential of half the pair entropy in units of $k$.

\paragraph{Arrhenius slope.}
The Gibbs--Helmholtz relation $d(E_g/T)/d(1/T)=\Delta U$ turns \eqref{eq:massaction} into
\begin{equation}
-2k\,\frac{d}{d(1/T)}\ln\frac{n_i}{\sqrt{N_cN_v}}=\Delta U .
\label{eq:arrhenius}
\end{equation}
The slope measures $\Delta U$, which rises from $E_g(0)$ at $T=0$ to $E_B$ at high temperature. The same $\Delta U=E_g+T\Delta S$ is the intercept at $T=0$ of the tangent to the curve $E_g(T)$.

\subsection{What each route assumes}

Both routes take harmonic modes of one frequency, a coupling quadratic in the displacements, fixed volume, parabolic bands with temperature-independent masses, Boltzmann statistics and an undoped neutral crystal.

Route A assumes in addition that the band edges follow the instantaneous displacements, and that the displacements have the distribution of a crystal without carriers. It needs $N\to\infty$ to make the gap sharp. It uses no free energy of the lattice, and $\Delta S$ enters it as a name for the negative slope of the gap.

Route B assumes that the number of pairs is free to reach equilibrium, that every pair softens the modes by the same amount, and that $P\gg1$ while $rP/N\ll1$. It assigns no gap to an individual displacement pattern and takes no average of $u^2$. It shows that the slope of the gap is an entropy.

The routes agree because the first-order change of a mode's free energy under the perturbation $-(\kappa/N)u^2$ equals the thermal average of that perturbation in the unperturbed mode.

\subsection{A model anchored to the indirect gap of germanium}

The compiled fundamental gap of Ge is 0.66 eV at 300 K (listed by Wing, 2021), and the compiled direct gap is 0.8 eV at room temperature (listed by Waroquiers, 2013). The fundamental gap is the smaller one, hence it is indirect. It fixes $E_g$ at 300 K. The remaining parameters are assumed: $\Theta=$ 250 K, $a_B=$ 50 meV, $m_c=$ 0.5 and $m_v=$ 0.3 free-electron masses. The results below belong to this model.

Equation \eqref{eq:gap} gives $E_B=$ 0.787 eV and $E_g(0)=$ 0.737 eV. The limiting slope is $2a_B/\Theta=$ 0.400 meV/K, and the constant factor in \eqref{eq:ni} is $e^{a_B/k\Theta}=$ 10.2. The lower edge of the window, $\sqrt{a_B\Theta/12k}$, is 110 K. The table compares the full expressions with the asymptotic ones.

\begin{center}
\begin{tabular}{cccccc}
\hline
$T$ & $E_g$ & $E_B-2a_BT/\Theta$ & $\Delta U$ & $\log_{10}(n_i\,\mathrm{cm}^3)$ & $n_i/n_i^\infty$\\
(K) & (eV) & (eV) & (eV) & & \\
\hline
150 & 0.714 & 0.727 & 0.761 & 6.34 & 1.672\\
300 & 0.660 & 0.667 & 0.773 & 13.24 & 1.142\\
450 & 0.602 & 0.607 & 0.778 & 15.67 & 1.061\\
600 & 0.543 & 0.547 & 0.780 & 16.95 & 1.034\\
\hline
\end{tabular}
\end{center}

At 600 K both $n_i/N_c$ and $n_i/N_v$, which are the Boltzmann factors at the two band edges, are below one hundredth, as the statistics require. The tangent to the gap curve at 300 K has the intercept $\Delta U=$ 0.773 eV. It exceeds $E_g(0)$ by the fraction 0.73 of $a_B$, so a tangent drawn at that temperature recovers part of the zero-point shift. The asymptote recovers all of it.